# Choosing an integrator and time step for atomistic spin dynamics: verification in Python

```python
"""Integrators for atomistic spin dynamics: Heun, implicit midpoint,
Mentink semi-implicit and Suzuki-Trotter.
Results under test: Heun lengthens spins by h^2 |f1-f0|^2/4 per step (squared
length); the other three keep |s|=1.  Midpoint conserves quadratic energies,
Suzuki-Trotter conserves energies linear in each spin (no damping, no noise).
All converge to the Stratonovich solution of the stochastic equation
  ds/dt = s x a,  a = -(F + alpha s x F)/(1+alpha^2).
F: effective field plus thermal field, h: time step, alpha: damping,
sigma^2 = 2 alpha kT: noise strength.  Reduced units: J = mu = gamma = 1.
Spin arrays have shape (..., number of spins, 3).
"""
from collections import namedtuple
import numpy as np
from numpy.polynomial.hermite_e import hermegauss
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as const
from scipy.integrate import solve_ivp

# coupling matrix, on-site anisotropy, external field along z, damping
Model = namedtuple("Model", "C k b alpha")
rng = np.random.default_rng(12345)


def cross(u, v):
    out = np.empty(np.broadcast(u, v).shape)
    out[..., 0] = u[..., 1] * v[..., 2] - u[..., 2] * v[..., 1]
    out[..., 1] = u[..., 2] * v[..., 0] - u[..., 0] * v[..., 2]
    out[..., 2] = u[..., 0] * v[..., 1] - u[..., 1] * v[..., 0]
    return out


def dot(u, v):
    return np.sum(u * v, axis=-1, keepdims=True)


def unit(s):
    return s / np.sqrt(dot(s, s))


def field(s, M, noise=0.0):
    F = M.C @ s + noise
    F[..., 2] += 2 * M.k * s[..., 2] + M.b
    return F


def energy(s, M):
    pair = -0.5 * np.sum(s * (M.C @ s), axis=(-1, -2))
    return pair - np.sum(M.k * s[..., 2]**2 + M.b * s[..., 2], axis=-1)


def turn(s, M, noise=0.0):
    F = field(s, M, noise)
    return -(F + M.alpha * cross(s, F)) / (1 + M.alpha**2)


def euler(s, h, M, noise=0.0):
    return s + h * cross(s, turn(s, M, noise))


def heun(s, h, M, noise=0.0):
    f0 = cross(s, turn(s, M, noise))
    predicted = s + h * f0
    f1 = cross(predicted, turn(predicted, M, noise))
    return s + 0.5 * h * (f0 + f1)


def heun_renormalized(s, h, M, noise=0.0):
    return unit(heun(s, h, M, noise))


def solve_mid(s, w):
    """Solve m = s + (m x w)/2 for the midpoint m."""
    top = s + 0.5 * cross(s, w) + 0.25 * dot(s, w) * w
    return top / (1 + 0.25 * dot(w, w))


def mentink(s, h, M, noise=0.0):
    m_pred = solve_mid(s, h * turn(s, M, noise))
    return 2 * solve_mid(s, h * turn(m_pred, M, noise)) - s


sweep_counts = []


def midpoint(s, h, M, noise=0.0):
    m = s
    for sweep in range(1, 101):
        new = solve_mid(s, h * turn(m, M, noise))
        change = np.max(np.abs(new - m))
        m = new
        if change < 3e-15:
            break
    assert change < 1e-13, "midpoint iteration did not converge"
    sweep_counts.append(sweep)
    return 2 * m - s


def site_flow(s, F, tau, alpha):
    """Exact damped precession of one spin in a constant field F."""
    g = 1 / (1 + alpha**2)
    size = np.sqrt(dot(F, F)) + 1e-300
    e = F / size
    c = dot(s, e)
    angle = g * size * tau
    T = np.tanh(alpha * angle)
    rotated = (s - c * e) * np.cos(angle) + cross(e, s) * np.sin(angle)
    return ((c + T) * e + np.sqrt(1 - T**2) * rotated) / (1 + c * T)


def trotter(s, h, M, noise=0.0):
    s = s.copy()
    noise = np.broadcast_to(noise, s.shape)
    order = list(range(s.shape[-2]))
    for i in order + order[::-1]:
        F = M.C[i] @ s + noise[..., i, :]
        F[..., 2] += 2 * M.k * s[..., i, 2] + M.b
        s[..., i, :] = site_flow(s[..., i, :], F, h / 2, M.alpha)
    return s


methods = {"Heun": heun, "Heun renorm.": heun_renormalized,
           "midpoint": midpoint, "Mentink": mentink,
           "Suzuki-Trotter": trotter}


def ring(n):
    one = np.eye(n)
    return np.roll(one, 1, axis=0) + np.roll(one, -1, axis=0)


def open_chain(n):
    return np.eye(n, k=1) + np.eye(n, k=-1)


# ---- physical scales of the model
J_meV, moment = 5.0, 2.0
J_joule = J_meV * 1e-3 * const.e
mu = moment * const.physical_constants["Bohr magneton"][0]
gamma = abs(const.physical_constants["electron gyromag. ratio"][0])
time_fs = mu / (gamma * J_joule) * 1e15
print(f"J = {J_meV:.1f} meV, moment = {moment:.1f} Bohr magnetons")
print(f"time unit = {time_fs:.2f} fs, field unit = {J_joule/mu:.2f} T")
print(f"step 0.1 = {0.1*time_fs:.2f} fs")

# ---- one-step identities
M = Model(ring(4), 0.3, 0.5, 0.1)
s = unit(rng.normal(size=(4, 3)))
h = 0.2
kick = rng.normal(size=s.shape)
f0 = cross(s, turn(s, M, kick))
pred = s + h * f0
f1 = cross(pred, turn(pred, M, kick))
growth = dot(heun(s, h, M, kick), heun(s, h, M, kick)) - 1
assert np.allclose(growth, h**2 * dot(f1 - f0, f1 - f0) / 4,
                   rtol=1e-9, atol=1e-14)
single = np.zeros((1, 1))
x_spin = np.array([[1.0, 0.0, 0.0]])
out = heun(x_spin, 0.1, Model(single, 0, 1.0, 0))
precession_growth = float(np.sum(out**2) - 1)
assert abs(precession_growth - 0.1**4 / 4) < 1e-14
print(f"Heun squared-length growth, z=0.1: {precession_growth:.3e} per step")

new = midpoint(s, h, M)
m = (s + new) / 2
assert np.max(np.abs(new - s - h * cross(m, turn(m, M)))) < 1e-13
loss = energy(new, M) - energy(s, M)
torque = cross(m, field(m, M))
predicted_loss = -h * M.alpha / (1 + M.alpha**2) * np.sum(torque**2)
assert abs(loss - predicted_loss) < 1e-12
print(f"damped midpoint energy change, h=0.2: {loss:.6f} J")

free = M._replace(alpha=0.0)
mp = solve_mid(s, h * turn(s, free))
new = mentink(s, h, free)
m = (s + new) / 2
rate = np.sum(field(m, free) * cross(m, field(mp, free)))
assert abs(energy(new, free) - energy(s, free) - h * rate) < 1e-12
gaps = [np.linalg.norm(mentink(s, q, M) - midpoint(s, q, M))
        for q in (0.04, 0.02)]
gap_order = np.log2(gaps[0] / gaps[1])
assert 2.7 < gap_order < 3.3
print(f"Mentink minus midpoint, one-step order = {gap_order:.3f}")

# ---- Mentink energy error: two uniformly coupled groups are special
pair = Model(open_chain(2), 0, 0, 0)
clusters = {"dimer": open_chain(2), "3-chain": open_chain(3),
            "4-ring": ring(4), "4-chain": open_chain(4)}
report = []
for name, C in clusters.items():
    cluster = Model(C, 0, 0, 0)
    before = unit(rng.normal(size=(50, len(C), 3)))
    after = mentink(before, 0.5, cluster)
    err = np.max(np.abs(energy(after, cluster) - energy(before, cluster)))
    spin_err = np.max(np.abs(after.sum(axis=1) - before.sum(axis=1)))
    if name == "4-chain":
        assert err > 1e-6
    else:
        assert err < 1e-13 and spin_err < 1e-13, name
    report.append(f"{name} {err:.1e}")
print("Mentink max one-step |dE|/J, h=0.5: " + ", ".join(report))


def leading_defect(s, h, M):
    """Leading one-step energy error of Mentink (no damping, k=0)."""
    F = field(s, M)
    F_rate = M.C @ cross(F, s)
    G = cross(F_rate, s)
    total = np.sum(cross(F_rate, F) * G + G * (M.C @ G), axis=(-1, -2))
    return -h**4 / 8 * total


M_def = Model(ring(8), 0.0, 0.5, 0.0)
before = unit(rng.normal(size=(50, 8, 3)))
actual = energy(mentink(before, 0.01, M_def), M_def) - energy(before, M_def)
formula = leading_defect(before, 0.01, M_def)
defect_gap = np.linalg.norm(actual - formula) / np.linalg.norm(formula)
assert defect_gap < 0.1
M_def = M_def._replace(b=0.0)
aligned = unit(np.array([0, 0, 1.0]) + 0.02 * rng.normal(size=(50, 8, 3)))
change = energy(mentink(aligned, 0.02, M_def), M_def) - energy(aligned, M_def)
assert np.all(change < 0)
print(f"Mentink leading energy error: relative gap {defect_gap:.1e} (h=0.01);"
      f" near-aligned mean dE {change.mean():.2e} J (h=0.02)")

# ---- deterministic order against an independent solver
def reference(s, T, M):
    def rhs(t, y):
        v = y.reshape(s.shape)
        F = field(v, M)
        vF = np.cross(v, F)
        return (-(vF + M.alpha * np.cross(v, vF))
                / (1 + M.alpha**2)).ravel()
    sol = solve_ivp(rhs, (0, T), s.ravel(), method="DOP853",
                    rtol=1e-12, atol=1e-13)
    return sol.y[:, -1].reshape(s.shape)


def final_state(step, s, h, T, M):
    for _ in range(round(T / h)):
        s = step(s, h, M)
    return s


def measured_order(step, M, start, target, h):
    e = [np.linalg.norm(final_state(step, start, q, 2.0, M) - target)
         for q in (h, h / 2)]
    return np.log2(e[0] / e[1])


start = unit(rng.normal(size=(4, 3)))
plain = Model(ring(4), 0.0, 0.5, 0.1)
target = reference(start, 2.0, plain)
print("deterministic order, no anisotropy:")
for name, step in methods.items():
    p = measured_order(step, plain, start, target, 0.05)
    print(f"  {name}: {p:.3f}")
    assert 1.7 < p < 2.3, name
aniso = plain._replace(k=0.5)
p = measured_order(trotter, aniso, start, reference(start, 2.0, aniso),
                   0.0125)
print(f"Suzuki-Trotter order with frozen anisotropy k=0.5 J: {p:.3f}")
assert 0.8 < p < 1.4

# ---- long undamped runs of an ensemble of rings
def energy_run(step, h, T, M, s):
    first, n = energy(s, M), round(T / h)
    for j in range(1, n + 1):
        s = step(s, h, M)
        if j == n // 5:
            early = (energy(s, M) - first) / s.shape[-2]
    late = (energy(s, M) - first) / s.shape[-2]
    length = np.max(np.abs(np.sqrt(dot(s, s)) - 1))
    return early, late, length


def rms(v):
    return np.sqrt(np.mean(v**2))


rings = unit(np.array([0, 0, 1.0]) + 0.8 * rng.normal(size=(32, 8, 3)))
M8 = Model(ring(8), 0.0, 0.5, 0.0)
print("32 rings of 8 spins, b=0.5; dE in J per spin; times 10 and 50")
for name, step in methods.items():
    sweep_counts.clear()
    early, late, length = energy_run(step, 0.1, 50.0, M8, rings)
    if name == "midpoint":
        mean_sweeps = np.mean(sweep_counts)
    _, fine, _ = energy_run(step, 0.05, 50.0, M8, rings)
    print(f"  {name}: max length error {length:.1e} (h=0.1)")
    print(f"    mean dE(10) {early.mean():.2e}, dE(50) {late.mean():.2e};"
          f" h=0.05: dE(50) {fine.mean():.2e}")
    print(f"    rms dE(50): h=0.1 {rms(late):.2e}, h=0.05 {rms(fine):.2e}")
    if name != "Heun":
        assert length < 1e-11
    else:
        assert length > 1e-4
    if name in ("midpoint", "Suzuki-Trotter"):
        assert max(np.max(np.abs(late)), np.max(np.abs(fine))) < 1e-10
    else:
        assert rms(fine) < 0.5 * rms(late)
print(f"midpoint sweeps per step at h=0.1: {mean_sweeps:.1f}")
M8k = M8._replace(k=0.5)
_, mid_k, _ = energy_run(midpoint, 0.1, 10.0, M8k, rings)
_, tro_k, _ = energy_run(trotter, 0.1, 10.0, M8k, rings)
assert rms(mid_k) < 1e-11 and rms(tro_k) > 1e-5
print(f"k=0.5, h=0.1, time 10, rms dE: midpoint {rms(mid_k):.1e}, "
      f"Suzuki-Trotter {rms(tro_k):.2e} J/spin")

# ---- strong convergence: same Brownian path at different resolutions
def noisy_run(step, s, dW, group, dt, M, sigma):
    coarse = dW.reshape((-1, group) + dW.shape[1:]).sum(axis=1)
    h = group * dt
    for inc in coarse:
        s = step(s, h, M, sigma * inc / h)
    return s


def path_error(a, b):
    return np.sqrt(np.mean(np.sum((a - b)**2, axis=-1)))


M1 = Model(single, 0.0, 1.0, 0.3)
kT1, T1, dt1 = 1.0, 2.0, 1 / 128
sigma1 = np.sqrt(2 * M1.alpha * kT1)
dW1 = np.zeros((256, 2000, 1, 3))
dW1[..., 2] = np.sqrt(dt1) * rng.normal(size=(256, 2000, 1))
begin = np.broadcast_to([0.8, 0.0, 0.6], (2000, 1, 3)).copy()
Z = M1.b * T1 + sigma1 * dW1[..., 2].sum(axis=0)
g1 = 1 / (1 + M1.alpha**2)
cz = np.tanh(np.arctanh(0.6) + g1 * M1.alpha * Z)
sz_perp = np.sqrt(1 - cz**2)
exact = np.stack([sz_perp * np.cos(g1 * Z), sz_perp * np.sin(g1 * Z), cz],
                 axis=-1)
print("one noise axis, alpha=0.3, kT=1 J, time 2: rms error, order")
for name, step in methods.items():
    e = [path_error(noisy_run(step, begin, dW1, r, dt1, M1, sigma1), exact)
         for r in (8, 1)]
    if name == "Suzuki-Trotter":
        assert max(e) < 1e-11
        print(f"  {name}: {e[0]:.1e} at h=1/16 (exact flow)")
    else:
        p = np.log(e[0] / e[1]) / np.log(8)
        assert 0.8 < p < 1.3, name
        print(f"  {name}: {e[0]:.2e} at h=1/16, {e[1]:.2e} at 1/128, {p:.3f}")

M2 = Model(pair.C, 0.0, 1.0, 0.1)
kT2, dt2 = 2.0, 1 / 2048
sigma2 = np.sqrt(2 * M2.alpha * kT2)
dW2 = np.sqrt(dt2) * rng.normal(size=(2048, 300, 2, 3))
begin = unit(rng.normal(size=(300, 2, 3)))
fine_path = noisy_run(midpoint, begin, dW2, 1, dt2, M2, sigma2)
print("dimer, three noise axes, alpha=0.1, kT=2 J, b=1, time 1:")
for name, step in methods.items():
    e = [path_error(noisy_run(step, begin, dW2, r, dt2, M2, sigma2),
                    fine_path) for r in (128, 16)]
    p = np.log(e[0] / e[1]) / np.log(8)
    print(f"  {name}: {e[0]:.2e} at h=1/16, {e[1]:.2e} at 1/128, {p:.3f}")
    assert 0.40 < p < 0.65, name

# ---- mean of a free noisy spin, by quadrature over the Gaussian noise
node, weight = hermegauss(10)
weight = weight / weight.sum()
xi = np.stack(np.meshgrid(node, node, node, indexing="ij"), -1).reshape(-1, 3)
wt = np.einsum("i,j,k->ijk", weight, weight, weight).ravel()
x = 0.002
M0 = Model(single, 0.0, 0.0, 0.0)
up = np.broadcast_to([0.0, 0.0, 1.0], (len(wt), 1, 3)).copy()
shots = np.sqrt(x) * xi[:, None, :]
coefficient = {"Heun": -1/2, "Heun renorm.": -7/4, "midpoint": 3/4,
               "Mentink": 3/4, "Suzuki-Trotter": -1/12}
print(f"free spin, x={x}: (mean factor - exp(-x))/x^2")
for name, step in methods.items():
    factor = wt @ step(up, 1.0, M0, shots)[:, 0, 2]
    scaled = (factor - np.exp(-x)) / x**2
    print(f"  {name}: {scaled:.4f}")
    assert abs(scaled - coefficient[name]) < 0.02, name
euler_factor = wt @ euler(up, 1.0, M0, shots)[:, 0, 2]
assert abs(euler_factor - 1) < 1e-13
length_gain = wt @ np.sum(heun(up, 1.0, M0, shots)[:, 0]**2, axis=-1) - 1
assert abs(length_gain / x**2 - 2.5) < 1e-6
print(f"Euler mean factor {euler_factor:.6f}; "
      f"Heun mean squared-length gain/x^2 = {length_gain/x**2:.4f}")

# ---- stationary magnetization at finite step, without random sampling
def stationary_mz(step, h, M, kT, degree=12):
    z, wz = leggauss(24)
    s0 = np.stack([np.sqrt(1 - z**2), 0 * z, z], axis=-1)
    s = np.repeat(s0, len(wt), axis=0)[:, None, :]
    thermal = np.sqrt(2 * M.alpha * kT / h) * np.tile(xi, (len(z), 1))
    after = step(s, h, M, thermal[:, None, :])[:, 0, 2]
    basis = legvander(z, degree)
    moved = legvander(after.reshape(len(z), -1), degree)
    change = np.einsum("n,jnl->jl", wt, moved) - basis
    A = np.einsum("j,jl,jk->lk", wz, change, basis)
    c = np.linalg.solve(A[1:, 1:], -0.5 * A[1:, 0])
    return 2 * c[0] / 3


Mt, kT = Model(single, 0.0, 1.0, 0.1), 0.5
langevin = 1 / np.tanh(Mt.b / kT) - kT / Mt.b
print(f"thermal spin: b=1, alpha=0.1, kT={kT} J "
      f"({kT*J_joule/const.k:.2f} K), Langevin mz={langevin:.6f}")
for name, step in methods.items():
    if name == "Heun":
        continue  # its length drifts, so it has no stationary unit spin
    bias = [stationary_mz(step, q, Mt, kT) - langevin for q in (0.1, 0.05)]
    print(f"  {name}: bias {bias[0]:.3e} (h=0.1), {bias[1]:.3e} (h=0.05)")
    assert abs(bias[1]) < 0.7 * abs(bias[0]) + 1e-9, name
    assert abs(bias[1]) < 0.02, name

print("tests ok")
```

It prints:

```
J = 5.0 meV, moment = 2.0 Bohr magnetons
time unit = 131.49 fs, field unit = 43.19 T
step 0.1 = 13.15 fs
Heun squared-length growth, z=0.1: 2.500e-05 per step
damped midpoint energy change, h=0.2: -0.067741 J
Mentink minus midpoint, one-step order = 3.004
Mentink max one-step |dE|/J, h=0.5: dimer 3.3e-16, 3-chain 6.7e-16, 4-ring 1.1e-15, 4-chain 1.1e-02
Mentink leading energy error: relative gap 5.3e-03 (h=0.01); near-aligned mean dE -5.75e-10 J (h=0.02)
deterministic order, no anisotropy:
  Heun: 2.006
  Heun renorm.: 1.984
  midpoint: 1.998
  Mentink: 1.995
  Suzuki-Trotter: 2.000
Suzuki-Trotter order with frozen anisotropy k=0.5 J: 1.000
32 rings of 8 spins, b=0.5; dE in J per spin; times 10 and 50
  Heun: max length error 3.4e-01 (h=0.1)
    mean dE(10) 3.04e-02, dE(50) 2.33e-01; h=0.05: dE(50) 1.82e-02
    rms dE(50): h=0.1 2.55e-01, h=0.05 1.92e-02
  Heun renorm.: max length error 3.3e-16 (h=0.1)
    mean dE(10) 4.56e-02, dE(50) 2.20e-01; h=0.05: dE(50) 2.74e-02
    rms dE(50): h=0.1 2.32e-01, h=0.05 2.90e-02
  midpoint: max length error 1.1e-14 (h=0.1)
    mean dE(10) -4.85e-16, dE(50) -2.92e-15; h=0.05: dE(50) -2.55e-15
    rms dE(50): h=0.1 5.06e-15, h=0.05 4.16e-15
  Mentink: max length error 1.1e-14 (h=0.1)
    mean dE(10) -2.58e-03, dE(50) -1.34e-02; h=0.05: dE(50) -1.67e-03
    rms dE(50): h=0.1 1.42e-02, h=0.05 1.77e-03
  Suzuki-Trotter: max length error 5.8e-15 (h=0.1)
    mean dE(10) -9.19e-17, dE(50) -3.07e-16; h=0.05: dE(50) -2.80e-16
    rms dE(50): h=0.1 9.04e-16, h=0.05 1.54e-15
midpoint sweeps per step at h=0.1: 14.0
k=0.5, h=0.1, time 10, rms dE: midpoint 2.0e-15, Suzuki-Trotter 7.20e-02 J/spin
one noise axis, alpha=0.3, kT=1 J, time 2: rms error, order
  Heun: 2.60e-02 at h=1/16, 3.06e-03 at 1/128, 1.029
  Heun renorm.: 2.35e-02 at h=1/16, 2.86e-03 at 1/128, 1.013
  midpoint: 1.05e-02 at h=1/16, 1.29e-03 at 1/128, 1.009
  Mentink: 1.20e-02 at h=1/16, 1.47e-03 at 1/128, 1.011
  Suzuki-Trotter: 7.8e-16 at h=1/16 (exact flow)
dimer, three noise axes, alpha=0.1, kT=2 J, b=1, time 1:
  Heun: 9.53e-02 at h=1/16, 2.62e-02 at 1/128, 0.621
  Heun renorm.: 9.05e-02 at h=1/16, 2.61e-02 at 1/128, 0.599
  midpoint: 7.84e-02 at h=1/16, 2.61e-02 at 1/128, 0.529
  Mentink: 7.84e-02 at h=1/16, 2.61e-02 at 1/128, 0.529
  Suzuki-Trotter: 7.80e-02 at h=1/16, 2.59e-02 at 1/128, 0.530
free spin, x=0.002: (mean factor - exp(-x))/x^2
  Heun: -0.4997
  Heun renorm.: -1.7426
  midpoint: 0.7460
  Mentink: 0.7460
  Suzuki-Trotter: -0.0832
Euler mean factor 1.000000; Heun mean squared-length gain/x^2 = 2.5000
thermal spin: b=1, alpha=0.1, kT=0.5 J (29.01 K), Langevin mz=0.537315
  Heun renorm.: bias 4.058e-03 (h=0.1), 2.091e-03 (h=0.05)
  midpoint: bias 3.940e-05 (h=0.1), 1.841e-05 (h=0.05)
  Mentink: bias 4.020e-05 (h=0.1), 2.088e-05 (h=0.05)
  Suzuki-Trotter: bias 1.720e-03 (h=0.1), 7.889e-04 (h=0.05)
tests ok
```
